# Subband injection and the Fowler–Nordheim exponential in a silicon gate oxide

## Question

I am working on electron injection from an n-channel silicon surface into SiO₂ at high field, and I am stuck on this exercise:

> The barrier from the silicon conduction edge to the oxide conduction edge is 3.1 eV, and the Fowler–Nordheim slope for that barrier is 242 MV/cm. The oxide field is 8 MV/cm. Show that emission from a subband 0.2 eV above the silicon edge raises the Fowler–Nordheim exponential about 18-fold.

The subband lowers the barrier by only about 6%, so I don't see where a factor of 18 comes from. Expanding to first order in the subband energy gives me 18.7, and I can't tell whether the difference matters. And if the effect is this large, shouldn't it be obvious in the slope of a Fowler–Nordheim plot?

## Answer

The 6% acts on an exponent of about 30, and that is where the large factor comes from. The slope hides most of the effect because the subband energy itself moves with the field. Both statements can be derived in a few lines.

### Setting up the barrier

Let \(x\) be the distance into the oxide from the silicon interface, \(F>0\) the magnitude of the oxide field, and \(e>0\) the elementary charge. The field pulls electrons into the oxide. All energies are measured from the silicon conduction edge at the interface, so the oxide conduction edge lies at \(\phi-eFx\), with \(\phi=3.1\) eV. An electron at energy \(E\) sees the barrier

\[
\phi-eFx-E=W-eFx,\qquad W=\phi-E .
\]

I assume a parabolic oxide band with a single mass \(m\), no image force, and an electron at the subband bottom, without in-plane motion. The oxide must also be thick enough for the electron to reach the oxide conduction band before it reaches the gate. The barrier ends at \(x_W=W/(eF)\). Since 8 MV/cm means \(eF=0.8\) eV/nm, this is 3.875 nm for the edge and 3.625 nm for the subband. An 8 nm oxide, with 6.4 V across it, satisfies the condition.

### The exponent

Under the barrier the wave function decays at the local rate

\[
\kappa(x)=\frac{\sqrt{2m(W-eFx)}}{\hbar}.
\]

The probability is the square of the amplitude, so its semiclassical exponential is \(P=e^{-G}\) with

\[
G=2\int_0^{x_W}\kappa(x)\,dx .
\]

Substitute \(u=W-eFx\), so that \(dx=-du/(eF)\). The limits \(x=0\) and \(x=x_W\) become \(u=W\) and \(u=0\), and the minus sign reverses them:

\[
G=\frac{2\sqrt{2m}}{\hbar eF}\int_0^W u^{1/2}\,du
=\frac{2\sqrt{2m}}{\hbar eF}\,\frac{2}{3}W^{3/2}
=\frac{4\sqrt{2m}\,W^{3/2}}{3\hbar eF}.
\]

For emission at the edge, \(W=\phi\). Writing \(G=B/F\) in that case defines the slope

\[
B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar e}.
\]

The given \(B=242\) MV/cm corresponds to an oxide mass of 0.42 free-electron masses. You don't need this mass for the ratio: dividing the general exponent by the edge exponent cancels it, and

\[
G(E)=\frac{B}{F}\left(\frac{W}{\phi}\right)^{3/2}
=\frac{B}{F}\left(1-\frac{E}{\phi}\right)^{3/2}.
\]

At fixed field and fixed mass, therefore,

\[
\frac{P(E)}{P(0)}=e^{G(0)-G(E)}
=\exp\left\{\frac{B}{F}\left[1-\left(1-\frac{E}{\phi}\right)^{3/2}\right]\right\}.
\]

### The numbers

The edge exponent is \(242/8=30.25\). The barrier factor is \((2.9/3.1)^{3/2}=0.9048\), so the subband exponent is

\[
30.25\times0.9048=27.37 .
\]

The exponent falls by \(30.25-27.37=2.88\), and

\[
\frac{P(E)}{P(0)}=e^{2.88}\approx17.8 ,
\]

which is the 18-fold increase. Direct numerical integration of \(\kappa(x)\) for the two barriers also gives 17.8.

There is a simple picture behind this. Because

\[
W-eFx=\phi-eF\left(x+\frac{E}{eF}\right),
\]

the subband electron crosses the same triangle as the edge electron, but with the first \(E/(eF)=0.25\) nm removed. That slice is the tallest part of the barrier, where the decay is fastest. Removing a quarter of a nanometre there is enough for a factor of 18.

### Your first-order estimate

With \(s=E/\phi\), the Taylor series is

\[
(1-s)^{3/2}=1-\frac32s+\frac38s^2+\cdots,
\]

and the drop in the exponent becomes

\[
G(0)-G(E)=\frac{B}{F}\left(\frac32s-\frac38s^2-\cdots\right).
\]

Keeping the first term gives your 18.7. The curve \((1-s)^{3/2}\) is convex and lies above its tangent at \(s=0\), so the linear estimate overstates the drop. Here the resulting factor is about 5% too large relative to the full formula, which doesn't affect "about 18".

The linear form is useful for judging sensitivity. It says that the exponential grows by a factor \(e\) for each \(2\phi F/(3B)\approx0.07\) eV of subband energy. The full formula gives 13.4 for a subband at 0.18 eV and 23.6 at 0.22 eV, so an uncertainty of 20 meV in the level already matters. With the level held at 0.2 eV, the factor is 46.5 at 6 MV/cm and 10 at 10 MV/cm, because the logarithm of the factor is then proportional to \(1/F\).

### Is the exponential the whole rate?

No, but for this barrier the remaining factor can be found from the exact wave function. In the oxide,

\[
\frac{d^2\psi}{dx^2}=\frac{2m}{\hbar^2}(W-eFx)\psi .
\]

Define

\[
\ell=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad
z=\frac{1}{\ell}\left(\frac{W}{eF}-x\right).
\]

Then \(W-eFx=eF\ell z\), and \(2meF/\hbar^2=1/\ell^3\), so the equation becomes \(d^2\psi/dz^2=z\psi\). Its solutions are the Airy functions. Far beyond the barrier \(z\) is large and negative, where Bi and Ai behave as a cosine and a sine of the same phase \(\tfrac23|z|^{3/2}+\tfrac{\pi}{4}\), with equal amplitudes. This phase grows with \(x\), so the wave travelling away from the silicon is \(\psi=\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)\). Using this wave alone neglects reflection at the gate. In a thin oxide with little scattering, such reflection makes the escape rate oscillate with thickness and field, and the ratio below then changes too.

Since \(dz/dx=-1/\ell\), its flux is

\[
J=\frac{\hbar}{m}\,\mathrm{Im}\left(\psi^*\frac{d\psi}{dx}\right)
=-\frac{\hbar}{m\ell}\left(\mathrm{Bi}\,\mathrm{Ai}'-\mathrm{Ai}\,\mathrm{Bi}'\right)
=\frac{\hbar}{\pi m\ell},
\]

where the last step uses the Wronskian \(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi\). At the interface \(z_0=W/(eF\ell)\) is large and Ai is negligible, while

\[
\mathrm{Bi}^2(z_0)\approx\frac{e^{(4/3)z_0^{3/2}}}{\pi\sqrt{z_0}} .
\]

Dividing the flux by this density gives

\[
\frac{J}{|\psi(0)|^2}\approx\frac{\hbar}{m}\frac{\sqrt{z_0}}{\ell}\,e^{-(4/3)z_0^{3/2}}
=\frac{\hbar\kappa(0)}{m}\,e^{-G}.
\]

The last form follows from the definition of \(\ell\): \(\sqrt{z_0}/\ell=\sqrt{W/(eF\ell^3)}=\sqrt{2mW}/\hbar=\kappa(0)\), and \(\tfrac43z_0^{3/2}=4\sqrt{2m}\,W^{3/2}/(3\hbar eF)=G\).

For equal electron density at the interface, the escape-rate ratio thus has an extra factor \(\sqrt{W/\phi}=0.967\). The product is \(17.8\times0.967\approx17.2\), and the Airy functions evaluated without the large-\(z_0\) approximation also give 17.2. In a device the interface density depends on the shape of the well, so a ratio of currents needs that information too. The exercise concerns the exponential.

### Why the plot hardly shows it

A Fowler–Nordheim plot shows the logarithm of the current divided by \(F^2\) against \(1/F\). I assume that the current apart from \(P\) varies as \(F^2\), so the slope of the plot is that of \(\ln P\). The plot compares different fields, and the subband does not stay put. Consider the simplest well: all the channel electrons occupy one subband, there is no depletion charge, and the wave function vanishes at the interface. The silicon surface field is \(F_s=\epsilon_{ox}F/\epsilon_{Si}\), with \(\epsilon_{ox}\) and \(\epsilon_{Si}\) the static permittivities. At depth \(y\) into the silicon, the mean-field (Hartree) potential energy \(V\) obeys

\[
\frac{dV}{dy}=eF_s\left[1-\int_0^y|\chi(y')|^2dy'\right],
\]

where \(\chi\) is the normalized subband wave function. The bracket is the fraction of the electron charge lying deeper than \(y\).

Measure depth in units of a length \(L\). The potential energy then scales as \(eF_sL\) and the kinetic energy as \(\hbar^2/(2m_zL^2)\), where \(m_z\) is the silicon mass normal to the surface. Choosing \(L\) to make these equal gives \(L^3=\hbar^2/(2m_zeF_s)\), and the remaining equations contain no field. Hence \(E\) is a pure number times \(eF_sL\), and \(E\propto F^{2/3}\).

Now put \(q=1/F\), so that \(E\propto q^{-2/3}\) and \(dE/dq=-2E/(3q)\). With \(-\ln P=Bq(1-E/\phi)^{3/2}\), the product rule gives

\[
\begin{aligned}
-\frac{d\ln P}{dq}
&=B\left(1-\frac E\phi\right)^{3/2}
+Bq\,\frac32\left(1-\frac E\phi\right)^{1/2}\frac{2E}{3q\phi}\\
&=B\left(1-\frac E\phi\right)^{1/2}
\left[1-\frac E\phi+\frac E\phi\right]
=B\sqrt{1-\frac E\phi}.
\end{aligned}
\]

For a level that passes through 0.2 eV at 8 MV/cm, the apparent slope there is 234 MV/cm, about 3% below \(B\), even though the exponential is 18 times larger. A level fixed at 0.2 eV would give \(242\times0.9048=219\) MV/cm, so the motion of the level gives about two thirds of that reduction back. The 3% belongs to this level and this one-subband model: at 0.286 eV the same formula gives 231 MV/cm, about 5% below \(B\). In-plane filling also changes with the field; for the 0.2 eV level in this one-subband model, it lowers the slope from 234 to 232 MV/cm.

This also shows why the meaning of "slope" matters. If 242 MV/cm had been fitted to emission from this moving subband, the edge coefficient would be \(242/0.967\approx250\) MV/cm, and the factor would be 19.6. The 17.8 belongs to the exercise as worded, with 242 MV/cm assigned to the edge barrier.

### How far to trust 18 in a real oxide

The parameters are rough values for a (100) silicon n-channel under a thick thermal oxide. A field of 8 MV/cm is high, but below the roughly 10 MV/cm at which good oxides break down. I changed one assumption at a time:

- **Image force.** With an ideal image plane, an optical permittivity of 2.15 and the same oxide mass, the edge exponent falls from 30.25 to 27.7. Absolute emission rises strongly, but the subband factor changes only to 18.6. The slope then drops to about 240 MV/cm; refitting the mass to keep 242 MV/cm gives about 19.
- **Oxide band shape.** A two-band dispersion replaces the barrier height \(w\) in \(\kappa^2\) by \(w(1-w/E_g)\). With \(E_g=9\) eV and the edge exponent held at 30.25, the factor falls to 14.1. Holding the exponent means raising the band-edge mass to about 0.53; with the mass kept at 0.42 the factor would be 10.5. The correction weakens the decay most where the barrier is tallest, which is the slice the subband electron avoids.
- **In-plane motion.** An electron with in-plane kinetic energy \(\varepsilon\) keeps its in-plane momentum in the oxide. With an in-plane silicon mass \(m_\parallel=0.19\) free masses, that motion costs \(\varepsilon m_\parallel/m\) there, less than \(\varepsilon\), so the barrier drops by \(\varepsilon(1-m_\parallel/m)\). With all \(1.7\times10^{13}\) cm\(^{-2}\) channel electrons placed in this one subband at 300 K, the average raises \(P\) by a factor of 1.75 relative to the subband bottom. When higher subbands take part of the charge, the filling is shallower and the boost is smaller. An edge reference with the same in-plane filling gains slightly more, so the ratio falls a little, to 17.4.
- **The level itself.** Of the four changes, this one alters the factor most. The one-subband well described above, solved for \(m_z=0.916\) free masses at this field, puts the level at 0.286 eV, not 0.2 eV, and the factor becomes 60. Halving the mesh moves the level by 0.02 meV, so the difference does not come from the mesh.

The 0.286 eV is not a final answer either. That calculation puts the Fermi level at 0.395 eV, above the potential far from the interface, 0.324 eV. Higher states must therefore fill, contrary to the one-subband assumption. The calculation also omits exchange, correlation and penetration into the oxide. Treat 0.2 eV as the exercise's input; for a device, a self-consistent calculation with several subbands has to supply the level.

### Thin layers in a high-k stack

Don't carry the factor over to an SiO₂ interlayer about 1 nm thick. If the layer thickness \(t\) is less than \(W/(eF)\), the integral stops at \(u=W-eFt\) instead of zero, and the SiO₂ part of the exponent is

\[
G_t(W)=\frac{B}{F\phi^{3/2}}\left[W^{3/2}-(W-eFt)^{3/2}\right].
\]

The drop in this part between edge and subband emission is

\[
G_t(\phi)-G_t(W)=\frac{B}{F\phi^{3/2}}
\left\{\left[\phi^{3/2}-W^{3/2}\right]
-\left[(\phi-eFt)^{3/2}-(W-eFt)^{3/2}\right]\right\}.
\]

The first bracket is the thick-oxide result. The second is positive, so the interlayer alone gives a smaller enhancement, about 1.5 for \(t=1\) nm at 8 MV/cm. The high-k film adds its own contribution wherever its conduction edge lies above the electron energy, and that depends on its band offset, mass, field and thickness, so the whole stack can give less than 18 or much more. As \(t\) grows to \(W/(eF)\), the subband exponent recovers its thick-oxide value; the edge exponent needs the slightly larger thickness \(\phi/(eF)\). Beyond that, the SiO₂ exponential again differs by a factor of 18 between edge and subband. The ratio of escape rates can still be quite different, because part of the wave reflects at the interface with the high-k film and interferes with the outgoing wave.

The numerical output below lists the inputs and the main values used here.

## Table of computed values

```
Edge barrier: 3.1 eV
Subband energy above edge: 0.2 eV
Barrier from subband: 2.9 eV
Edge slope B: 242 MV/cm
Oxide field F: 8 MV/cm
Oxide thickness: 8.0 nm; voltage: 6.4 V
Oxide mass implied by B: 0.421 free-electron masses
Tunnelling distance, edge: 3.875 nm
Tunnelling distance, subband: 3.625 nm
Barrier ratio to power 3/2: 0.90480 (no unit)
Exponent, edge: 30.250 (no unit)
Exponent, subband: 27.370 (no unit)
Exponent drop: 2.880 (no unit)
P at edge: 7.288e-14 (no unit)
P at subband: 1.298e-12 (no unit)
Enhancement factor, formula: 17.81 (no unit)
Enhancement factor, quadrature: 17.81 (no unit)
Factor from linear estimate: 18.68 (no unit)
Exact escape-rate ratio (Airy): 17.21 (no unit)
Square root of barrier ratio: 0.9672 (no unit)
Factor for subband at 0.18 eV: 13.4 (no unit)
Factor for subband at 0.22 eV: 23.6 (no unit)
Factor for subband at 0.30 eV: 72.5 (no unit)
Factor at 6 MV/cm, same subband energy: 46.5 (no unit)
Factor at 10 MV/cm, same subband energy: 10.0 (no unit)
Apparent slope with moving subband: 234.1 MV/cm
B if 242 MV/cm were the apparent slope: 250.2 MV/cm
Factor with that B: 19.6 (no unit)
Optical permittivity of oxide: 2.15 (relative)
Edge exponent with image force: 27.70 (no unit)
Factor with image force: 18.6 (no unit)
Oxide gap in two-band model: 9.0 eV
Factor with two-band oxide: 14.1 (no unit)
Static permittivities, oxide and Si: 3.9, 11.7 (relative)
Si masses, normal and in-plane: 0.916, 0.19 free masses
Temperature: 300 K
Silicon surface field: 2.67 MV/cm
Sheet density: 1.72e+13 cm^-2
Fermi level above subband bottom: 0.108 eV
Mean P over P at subband bottom: 1.75 (no unit)
Factor after in-plane averaging: 17.4 (no unit)
Hartree subband energy: 0.286 eV
Shift on halving the mesh: 0.019 meV
Hartree energy at half field: 0.180 eV
Power of field in Hartree energy: 0.6667 (no unit)
Hartree Fermi level above edge: 0.395 eV
Hartree potential far from interface: 0.324 eV
Factor for the Hartree level: 60 (no unit)
```
